# Enantiomeric excess and the free-energy gap between competing transition states: a numerical check

```python
"""Enantiomeric excess from competing transition states.

Result under test: ee = (R-S)/(R+S) = tanh(D/(2 tau)), where
D = G_S - G_R is the gap between the transition-state free energies and
tau = k_B T.  The excess responds most strongly to an error in D at D = 0.
All energies are in eV.  Rate constants are in units of the common Eyring
prefactor.  Reference yields come from a kinetic network: complexes A and B
interconvert, A reacts irreversibly to R and B irreversibly to S.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

temperature = 298.0
tau = const.k * temperature / const.e
kcal_per_ev = const.e * const.N_A / (1000.0 * const.calorie)
ts_r = 0.80
well_a, well_b = 0.00, 0.05
gap_error = 0.04
common_shift = 0.10


def network(gap, shift=0.0, exchange_ts=0.20, start=(0.0, 1.0)):
    """Final fractions (R, S) and mean reaction time from linear kinetics."""
    def rate(top, well):
        return np.exp(-(top - well) / tau)
    a_to_b, b_to_a = rate(exchange_ts, well_a), rate(exchange_ts, well_b)
    a_to_r = rate(ts_r + shift, well_a)
    b_to_s = rate(ts_r + shift + gap, well_b)
    loss = np.array([[a_to_b + a_to_r, -b_to_a],
                     [-a_to_b, b_to_a + b_to_s]])
    residence = np.linalg.solve(loss, np.array(start))
    yields = np.array([a_to_r * residence[0], b_to_s * residence[1]])
    return yields / yields.sum(), residence.sum()


def network_excess(gap, **options):
    fractions, _ = network(gap, **options)
    return fractions[0] - fractions[1]


def network_gap(excess):
    """Gap that gives the wanted excess, found by root search."""
    return brentq(lambda g: network_excess(g) - excess, -0.3, 0.5,
                  xtol=1e-14, rtol=1e-14)


# Excess formula against the network over a wide range of gaps
gaps = np.linspace(-0.20, 0.20, 401)
grid_step = gaps[1] - gaps[0]
excesses = np.array([network_excess(g) for g in gaps])
assert np.allclose(excesses, np.tanh(gaps / (2 * tau)), atol=1e-7)

# Inversion and the stated value for 90 percent
gap_90 = network_gap(0.90)
assert abs(gap_90 - tau * np.log(19.0)) < 1e-7
assert abs(gap_90 * kcal_per_ev - 1.74) < 0.005

# Excess is the same at every conversion, here for second-order kinetics
k_r, k_s = 1.0, np.exp(-gap_90 / tau)
course = solve_ivp(
    lambda t, y: [-(k_r + k_s) * y[0]**2, k_r * y[0]**2, k_s * y[0]**2],
    (0.0, 20.0), [1.0, 0.0, 0.0], t_eval=[0.1, 1.0, 20.0],
    rtol=1e-9, atol=1e-12)
assert course.success
course_excess = (course.y[1] - course.y[2]) / (course.y[1] + course.y[2])
conversions = 1.0 - course.y[0]
assert np.allclose(course_excess, 0.90, atol=1e-6)

# With fast exchange, a common barrier error changes the rate, not the excess
_, time_plain = network(gap_90, exchange_ts=0.40)
_, time_shifted = network(gap_90, shift=common_shift, exchange_ts=0.40)
excess_shifted = network_excess(gap_90, shift=common_shift, exchange_ts=0.40)
slowdown = time_shifted / time_plain
assert abs(excess_shifted - 0.90) < 1e-5
assert abs(slowdown / np.exp(common_shift / tau) - 1) < 1e-4

# Slow exchange: the starting populations decide, and the formula fails
excess_slow = network_excess(gap_90, exchange_ts=1.40, start=(0.5, 0.5))
assert abs(excess_slow) < 1e-3

# Local slope is largest at the racemic point
slopes = np.gradient(excesses, gaps)
assert abs(gaps[np.argmax(slopes)]) < grid_step / 2

# Finite symmetric error: spread formula and position of its maximum
spreads = np.array([network_excess(g + gap_error)
                    - network_excess(g - gap_error) for g in gaps])
spread_formula = 2 * np.sinh(gap_error / tau) / (
    np.cosh(gaps / tau) + np.cosh(gap_error / tau))
assert np.allclose(spreads, spread_formula, atol=1e-7)
assert abs(gaps[np.argmax(spreads)]) < grid_step / 2
assert np.all(np.diff(spreads[gaps > -grid_step / 2]) < 0)

# One-sided error: largest change when the interval is centred on zero
changes = np.array([network_excess(g + gap_error)
                    - network_excess(g) for g in gaps])
worst_start = gaps[np.argmax(changes)]
assert abs(worst_start + gap_error / 2) < grid_step / 2

# Slopes at chosen excesses, from finite differences of the network
rows = []
for target in (0.0, 0.50, 0.90, 0.99):
    gap = network_gap(target)
    h = 1e-4
    upper, lower = network(gap + h)[0], network(gap - h)[0]
    slope = ((upper[0] - upper[1]) - (lower[0] - lower[1])) / (2 * h)
    minor_slope = -np.log(upper[1] / lower[1]) / (2 * h)
    inverse_slope = (network_gap(target + h) - network_gap(target - h)) / (2 * h)
    assert np.isclose(slope, (1 - target**2) / (2 * tau), rtol=1e-4)
    assert np.isclose(minor_slope, (1 + target) / (2 * tau), rtol=1e-4)
    assert np.isclose(inverse_slope, 2 * tau / (1 - target**2), rtol=1e-3)
    rows.append(dict(
        target=target, gap=gap, slope=slope, minor_slope=minor_slope,
        low=network_excess(gap - gap_error),
        high=network_excess(gap + gap_error),
        minor=network(gap)[0][1],
        gap_uncertainty=(network_gap(target + 0.005)
                         - network_gap(target - 0.005)) / 2))
assert all(a["slope"] > b["slope"] for a, b in zip(rows, rows[1:]))
assert all(a["minor_slope"] < b["minor_slope"] for a, b in zip(rows, rows[1:]))

# Linear estimate at 90 percent leaves the allowed range of the excess
row_90 = rows[2]
linear_change = row_90["slope"] * gap_error
assert 0.90 + linear_change > 1.0 > row_90["high"]

print(f"temperature: {temperature:.0f} K")
print(f"thermal energy tau: {tau:.5f} eV")
print(f"free energy of transition state R: {ts_r:.2f} eV")
print(f"product ratio R/S at 90 percent excess: {np.exp(gap_90 / tau):.3f}")
print(f"gap for 90 percent excess: {gap_90:.5f} eV")
print(f"same gap, converted: {gap_90 * kcal_per_ev:.3f} kcal/mol")
print("second-order reaction, excess at three conversions:")
for conversion, value in zip(conversions, course_excess):
    print(f"  conversion {100*conversion:.1f} %, excess {100*value:.2f} %")
print(f"common barrier shift: {common_shift:.2f} eV")
print(f"  reaction slower by factor: {slowdown:.1f}")
print(f"  excess after common shift: {100*excess_shifted:.2f} %")
print(f"excess with slow exchange, equal start: {abs(100*excess_slow):.2f} %")
print(f"error assumed in the gap: +/- {gap_error:.2f} eV")
print(f"  factor on the product ratio: {np.exp(gap_error / tau):.2f}")
for row in rows:
    print(f"excess {100*row['target']:.0f} %: gap {row['gap'] + 0.0:.4f} eV")
    print(f"  slope: {0.1*row['slope']:.3f} percentage points per 0.001 eV")
    print(f"  excess range: {100*row['low']:.2f} to {100*row['high']:.2f} %")
    print(f"  minor enantiomer: {100*row['minor']:.2f} % of product")
    print(f"  relative slope of minor amount: {row['minor_slope']:.2f} per eV")
    print("  half width of gap range for +/- 0.5 percentage points: "
          f"{row['gap_uncertainty']:.5f} eV")
print(f"linear change at 90 %: {100*linear_change:.2f} percentage points")
print(f"linear upper estimate at 90 %: {100*(0.90+linear_change):.2f} %")
print(f"one-sided error +{gap_error:.2f} eV, worst gap: {worst_start:.3f} eV")
print(f"  largest change: {100*changes.max():.2f} percentage points")
print("checks complete")
```

Printed output:

```
temperature: 298 K
thermal energy tau: 0.02568 eV
free energy of transition state R: 0.80 eV
product ratio R/S at 90 percent excess: 19.000
gap for 90 percent excess: 0.07561 eV
same gap, converted: 1.744 kcal/mol
second-order reaction, excess at three conversions:
  conversion 9.5 %, excess 90.00 %
  conversion 51.3 %, excess 90.00 %
  conversion 95.5 %, excess 90.00 %
common barrier shift: 0.10 eV
  reaction slower by factor: 49.1
  excess after common shift: 90.00 %
excess with slow exchange, equal start: 0.00 %
error assumed in the gap: +/- 0.04 eV
  factor on the product ratio: 4.75
excess 0 %: gap 0.0000 eV
  slope: 1.947 percentage points per 0.001 eV
  excess range: -65.20 to 65.20 %
  minor enantiomer: 50.00 % of product
  relative slope of minor amount: 19.47 per eV
  half width of gap range for +/- 0.5 percentage points: 0.00026 eV
excess 50 %: gap 0.0282 eV
  slope: 1.460 percentage points per 0.001 eV
  excess range: -22.56 to 86.88 %
  minor enantiomer: 25.00 % of product
  relative slope of minor amount: 29.21 per eV
  half width of gap range for +/- 0.5 percentage points: 0.00034 eV
excess 90 %: gap 0.0756 eV
  slope: 0.370 percentage points per 0.001 eV
  excess range: 60.02 to 97.81 %
  minor enantiomer: 5.00 % of product
  relative slope of minor amount: 36.99 per eV
  half width of gap range for +/- 0.5 percentage points: 0.00135 eV
excess 99 %: gap 0.1359 eV
  slope: 0.039 percentage points per 0.001 eV
  excess range: 95.34 to 99.79 %
  minor enantiomer: 0.50 % of product
  relative slope of minor amount: 38.75 per eV
  half width of gap range for +/- 0.5 percentage points: 0.01417 eV
linear change at 90 %: 14.80 percentage points
linear upper estimate at 90 %: 104.80 %
one-sided error +0.04 eV, worst gap: -0.020 eV
  largest change: 74.17 percentage points
checks complete
```
